# The Coulomb tensor of t2g orbitals from Slater integrals: verification in Python

```python
# Result under test. Orbitals phi_a = R(r) Y_a, a = xy, yz, xz (t2g), central interaction V,
# V_abcd = int int phi_a(r) phi_b(r') V phi_c(r) phi_d(r'),  Fk = Slater integrals:
#   U = V_aaaa = F0 + 4(F2+F4)/49,  J = V_abba = V_aabb = 3 F2/49 + 20 F4/441,
#   U' = V_abab = U - 2J.   D = U - U' - 2J need not vanish for merely cubic orbitals.
# a_k = angular coefficient of Fk; h_k = degree-k harmonic part of an orbital product.
import itertools
import numpy as np
import sympy as sp
from sympy.physics.wigner import wigner_3j
from scipy import constants as sc
from scipy.special import eval_legendre, erf
from numpy.polynomial.legendre import leggauss
from pyscf import gto, scf, ao2mo

scf.hf.MUTE_CHKFILE = True
a0 = sc.physical_constants['Bohr radius'][0]
E0 = sc.e**2 / (4 * np.pi * sc.epsilon_0 * a0)          # joule per atomic unit
assert abs(E0 / sc.physical_constants['Hartree energy'][0] - 1) < 1e-8
aJ, eV = E0 / 1e-18, E0 / sc.e
KS = (0, 2, 4)

# ---- multipole series of 1/|r-r'|
r1, r2, mu0 = 0.7, 1.9, 0.31
series = sum(r1**k / r2**(k + 1) * eval_legendre(k, mu0) for k in range(60))
assert abs(series - 1 / np.sqrt(r1**2 + r2**2 - 2 * r1 * r2 * mu0)) < 1e-13

# ---- exact Cartesian road
x, y, z = sp.symbols('x y z')
rr = x**2 + y**2 + z**2
lap = lambda p: sp.expand(sp.diff(p, x, 2) + sp.diff(p, y, 2) + sp.diff(p, z, 2))
def average(p):
    total = sp.Integer(0)
    for (i, j, k), c in sp.Poly(sp.expand(p), x, y, z).terms():
        if i % 2 == 0 and j % 2 == 0 and k % 2 == 0:
            total += c * sp.factorial2(i - 1) * sp.factorial2(j - 1) * sp.factorial2(k - 1) \
                / sp.factorial2(i + j + k + 1)
    return total
def harmonic_parts(p):
    h0 = lap(lap(p)) / 120
    h2 = sp.expand(lap(p) / 14 - rr * lap(lap(p)) / 84)
    h4 = sp.expand(p - rr * h2 - rr**2 * h0)
    assert lap(h2) == 0 and lap(h4) == 0
    assert average(h2 * h4) == 0 and average(h2) == 0 and average(h4) == 0
    return {0: h0, 2: h2, 4: h4}
poly = [x * y, y * z, x * z]
parts = {}
for a, c in itertools.combinations_with_replacement(range(3), 2):
    parts[a, c] = parts[c, a] = harmonic_parts(poly[a] * poly[c])
cache = {}
def exact_avg(k, a, b, c, d):
    key = (k, tuple(sorted((a, c))), tuple(sorted((b, d))))
    if key not in cache:
        cache[key] = average(parts[a, c][k] * parts[b, d][k])
    return cache[key]
exact = lambda k, *i: sp.Rational(225, 2 * k + 1) * exact_avg(k, *i)
ang = {k: np.zeros((3,) * 4) for k in KS}
for k in KS:
    for i in itertools.product(range(3), repeat=4):
        ang[k][i] = float(exact(k, *i))
print('h0, h2 of x^2y^2:', parts[0, 0][0], ',', parts[0, 0][2])
print('h0, h2 of xyz^2 :', parts[1, 2][0], ',', parts[1, 2][2])
named = {'U ': (0, 0, 0, 0), "U'": (1, 2, 1, 2), 'J ': (1, 2, 2, 1)}
for n, (a, b, c, d) in named.items():
    print(n, "<pp'>, <h0h0'>, <h2h2'>, <h4h4'> =", average(poly[a] * poly[b] * poly[c] * poly[d]),
          *[exact_avg(k, a, b, c, d) for k in KS])
    print(n, 'a_0, a_2, a_4 =', *[exact(k, a, b, c, d) for k in KS])
F0s, F2s, F4s = sp.symbols('F0 F2 F4')
sym = {n: sum(exact(k, *i) * f for k, f in zip(KS, (F0s, F2s, F4s))) for n, i in named.items()}
assert sp.expand(sym['U '] - (F0s + 4 * (F2s + F4s) / 49)) == 0
assert sp.expand(sym['J '] - (3 * F2s / 49 + 20 * F4s / 441)) == 0
assert sp.expand(sym['U '] - sym["U'"] - 2 * sym['J ']) == 0
As, Bs, Cs = F0s - 49 * F4s / 441, F2s / 49 - 5 * F4s / 441, 35 * F4s / 441
assert sp.expand(sym['U '] - As - 4 * Bs - 3 * Cs) == 0
assert sp.expand(sym['J '] - 3 * Bs - Cs) == 0
assert sp.expand(sym["U'"] - As + 2 * Bs - Cs) == 0
turned = (z**2 * (x**2 - y**2)).subs({x: (x + y) / sp.sqrt(2), y: (y - x) / sp.sqrt(2)}, simultaneous=True)
assert sp.expand(turned - 2 * x * y * z**2) == 0

# ---- double angular quadrature of the definition, k = 0..6
ct, wt = leggauss(8)
ph = 2 * np.pi * np.arange(16) / 16
st = np.sqrt(1 - ct**2)
nv = np.array([np.outer(st, np.cos(ph)).ravel(), np.outer(st, np.sin(ph)).ravel(), np.repeat(ct, 16)])
wa = np.repeat(wt, 16) * 2 * np.pi / 16
assert abs(wa @ (nv[0]**2 * nv[1]**2 * nv[2]**4) / (4 * np.pi) - float(average(x**2 * y**2 * z**4))) < 1e-14
Nn = np.sqrt(15 / (4 * np.pi))
Y = Nn * np.array([nv[0] * nv[1], nv[1] * nv[2], nv[0] * nv[2]])
pair = np.einsum('ap,cp,p->acp', Y, Y, wa)
for k in range(7):
    Pk = eval_legendre(k, np.clip(nv.T @ nv, -1, 1))
    quad = np.einsum('acq,bdq->abcd', pair @ Pk, pair)
    assert np.abs(quad - ang.get(k, 0.0)).max() < 1e-12

# ---- projection of the complex-harmonic d-shell tensor
ms = range(-2, 3)
T = np.zeros((5, 3), complex)
s2 = 1 / np.sqrt(2)
T[0, 0], T[4, 0] = 1j * s2, -1j * s2
T[1, 1], T[3, 1] = 1j * s2, 1j * s2
T[1, 2], T[3, 2] = s2, -s2
th0, ph0 = sp.Rational(7, 10), sp.Rational(11, 10)
Ym = np.array([complex(sp.Ynm(2, m, th0, ph0).expand(func=True).evalf()) for m in ms])
px, py, pz = np.sin(0.7) * np.cos(1.1), np.sin(0.7) * np.sin(1.1), np.cos(0.7)
assert np.abs(Ym @ T - Nn * np.array([px * py, py * pz, px * pz])).max() < 1e-12
for k in KS:
    ck = np.array([[(-1.0)**m * 5 * float(wigner_3j(2, k, 2, 0, 0, 0) * wigner_3j(2, k, 2, -m, m - n, n))
                    for n in ms] for m in ms])
    full = np.zeros((5,) * 4)
    for i, j, p, q in itertools.product(range(5), repeat=4):
        if i + j == p + q:
            full[i, j, p, q] = ck[i, p] * ck[q, j]
    proj = np.einsum('ijpq,ia,jb,pc,qd->abcd', full, T.conj(), T.conj(), T, T, optimize=True)
    assert np.abs(proj - ang[k]).max() < 1e-12

# ---- helpers
def tensor(eri8, C):
    n = C.shape[1]
    return ao2mo.incore.full(eri8, np.ascontiguousarray(C), compact=False).reshape(n, n, n, n).transpose(0, 2, 1, 3)
def cubic_parameters(V):
    U, Up, J = V[0, 0, 0, 0], V[1, 2, 1, 2], V[1, 2, 2, 1]
    d = np.eye(3)
    form = Up * np.einsum('ac,bd->abcd', d, d) + J * (np.einsum('ad,bc->abcd', d, d) + np.einsum('ab,cd->abcd', d, d))
    for a in range(3):
        form[a, a, a, a] = U
    assert np.abs(V - form).max() < 1e-10
    levels = np.linalg.eigvalsh(V.reshape(9, 9))
    want = np.sort([Up - J] * 3 + [Up + J] * 3 + [U - J] * 2 + [U + 2 * J])
    assert np.abs(levels - want).max() < 1e-10
    for th in (0.3, np.pi / 4):
        c, s = np.cos(th), np.sin(th)
        v = np.array([0, s, c])
        assert abs(np.einsum('abcd,a,b,c,d', V, v, v, v, v) - U * (c**4 + s**4) - 2 * c * c * s * s * (Up + 2 * J)) < 1e-10
    return U, Up, J, levels
Q = np.linalg.qr(np.random.default_rng(1).normal(size=(3, 3)))[0]
mixing_change = lambda V: np.abs(np.einsum('abcd,ai,bj,ck,dl->ijkl', V, Q, Q, Q, Q, optimize=True) - V).max()
formulas = lambda F: (F[0] + 4 * (F[2] + F[4]) / 49, F[0] - 2 * F[2] / 49 - 4 * F[4] / 441,
                      3 * F[2] / 49 + 20 * F[4] / 441)

# ---- worked example: Zn2+, RHF/def2-TZVP
mol = gto.M(atom='Zn 0 0 0', charge=2, basis='def2-tzvp', verbose=0)
eri = mol.intor('int2e', aosym='s8')
mf = scf.RHF(mol)
mf.chkfile, mf._eri, mf.conv_tol = None, eri, 1e-11
mf.kernel()
assert mf.converged
labels = mol.ao_labels(fmt=False)
dnames = ['xy', 'yz', 'xz']
dnames += [n for n in dict.fromkeys(l[3] for l in labels if l[2].endswith('d')) if n not in dnames]
assert len(dnames) == 5
rows = [[i for i, l in enumerate(labels) if l[2].endswith('d') and l[3] == n] for n in dnames]
dm, S = mf.make_rdm1(), mol.intor('int1e_ovlp')
blocks = [dm[np.ix_(r, r)] for r in rows]
assert max(np.abs(b - blocks[0]).max() for b in blocks) < 1e-6      # spherical ion
w, v = np.linalg.eigh(blocks[0])
coef = v[:, -1] * np.sqrt(w[-1] / 2)
norm = coef @ S[np.ix_(rows[0], rows[0])] @ coef
assert abs(norm - 1) < 1e-6                                         # d10 occupation
C = np.zeros((mol.nao, 5))
for j, r in enumerate(rows):
    C[r, j] = coef / np.sqrt(norm)
def density(r):      # R(r)^2 r^2
    pts = np.ascontiguousarray(np.outer(r.ravel(), [s2, s2, 0.0]))
    return ((mol.eval_gto('GTOval_sph', pts) @ C[:, 0] / (Nn / 2))**2).reshape(r.shape) * r**2
def log_grid(n):
    t, wq = leggauss(n)
    lo, hi = np.log(1e-3), np.log(12.0)
    r = np.exp(lo + (hi - lo) * (t + 1) / 2)
    return r, wq * (hi - lo) / 2 * r
r, wr = log_grid(200)
rho = density(r) * wr
assert abs(rho.sum() - 1) < 1e-9
t, wq = leggauss(150)
t, wq = (t + 1) / 2, wq / 2
inner = density(np.outer(r, t))
F = {k: 2 * rho @ (inner @ (wq * t**k)) for k in KS}
V5 = tensor(eri, C)
V = V5[:3, :3, :3, :3]
U, Up, J, levels = cubic_parameters(V)
assert np.abs(np.array([U, Up, J]) - formulas(F)).max() < 1e-7
assert np.abs(V - sum(ang[k] * F[k] for k in KS)).max() < 1e-7
assert abs(U - Up - 2 * J) < 1e-10 and mixing_change(V) < 1e-10
Uav = np.einsum('abab', V5) / 25
Jav = Uav - (np.einsum('abab', V5) - np.einsum('abba', V5)) / 20
assert abs(Uav - F[0]) < 1e-7 and abs(Jav - (F[2] + F[4]) / 14) < 1e-7
psi = np.zeros((5, 5))
psi[1, 2], psi[2, 1] = s2, -s2
out = np.einsum('abcd,cd->ab', V5, psi)
out[:3, :3] = 0
leak = np.linalg.norm(out)
assert leak > 1e-3
print(f'e^2/(4 pi eps0 a0) = {aJ:.6f} aJ')
print(f'Zn2+ RHF/def2-TZVP total energy = {mf.e_tot * aJ:.3f} aJ')
print(f'3d <r> = {rho @ r * a0 * 1e12:.2f} pm')
for k in KS:
    print(f'F{k} = {F[k] * aJ:.5f} aJ')
print(f'F4/F2 = {F[4] / F[2]:.4f} (dimensionless)')
print(f'4F2/49 = {4 * F[2] / 49 * aJ:.5f} aJ, 4F4/49 = {4 * F[4] / 49 * aJ:.5f} aJ')
print(f'3F2/49 = {3 * F[2] / 49 * aJ:.5f} aJ, 20F4/441 = {20 * F[4] / 441 * aJ:.5f} aJ')
print(f'2F2/49 = {2 * F[2] / 49 * aJ:.5f} aJ, 4F4/441 = {4 * F[4] / 441 * aJ:.5f} aJ')
for n, f, g in zip(('U ', "U'", 'J '), formulas(F), (U, Up, J)):
    print(f'{n} formula = {f * aJ:.5f} aJ, integrals = {g * aJ:.5f} aJ = {g * eV:.3f} eV')
print(f"U - 2J = {(U - 2 * J) * aJ:.5f} aJ, |D| = {abs(U - Up - 2 * J) * aJ:.1e} aJ")
print(f'levels 3T1 = {levels[0] * aJ:.5f} aJ, 1T2 and 1E = {levels[3] * aJ:.5f} aJ, 1A1 = {levels[8] * aJ:.5f} aJ')
racah = [float(e.subs({F0s: F[0], F2s: F[2], F4s: F[4]})) * aJ for e in (As, Bs, Cs)]
print('Racah A = {:.5f} aJ, B = {:.5f} aJ, C = {:.5f} aJ'.format(*racah))
print(f'shell averages U_av = {Uav * aJ:.5f} aJ, J_av = {Jav * aJ:.5f} aJ')
print(f'J/J_av = {J / Jav:.4f} (dimensionless), U - U_av = {(U - Uav) * aJ:.5f} aJ')
print(f'dropped coupling of 3T1(t2g^2) to states with eg = {leak * aJ:.5f} aJ')

# ---- another central kernel: erfc(r/L)/r = 1/r - erf(r/L)/r
L = 200e-12
omega = a0 / L
with mol.with_range_coulomb(omega):
    Vsr = V - tensor(mol.intor('int2e', aosym='s8'), C[:, :3])
r, wr = log_grid(120)
rho = density(r) * wr
mu, wm = leggauss(48)
dist = np.sqrt(r[:, None, None]**2 + r[None, :, None]**2 - 2 * np.outer(r, r)[:, :, None] * mu)
kern = erf(omega * dist) / dist
Fsr = {k: F[k] - rho @ ((2 * k + 1) / 2 * kern @ (wm * eval_legendre(k, mu))) @ rho for k in KS}
Us, Ups, Js, _ = cubic_parameters(Vsr)
assert np.abs(np.array([Us, Ups, Js]) - formulas(Fsr)).max() < 1e-7
assert abs(Us - Ups - 2 * Js) < 1e-10
print(f'erfc kernel range L = {L * 1e12:.0f} pm')
print('erfc F0 = {:.5f} aJ, F2 = {:.5f} aJ, F4 = {:.5f} aJ'.format(*[Fsr[k] * aJ for k in KS]))
print(f"erfc U = {Us * aJ:.5f} aJ, U' = {Ups * aJ:.5f} aJ, J = {Js * aJ:.5f} aJ")
print(f'erfc |D| = {abs(Us - Ups - 2 * Js) * aJ:.1e} aJ')

# ---- cubic model orbitals with ligand admixture; element symbols only carry the Gaussians
bond, wd, wp = 200e-12, 60e-12, 80e-12
sites = [(ax, sg) for ax in range(3) for sg in (1, -1)]
atoms = [('Ti', (0.0, 0.0, 0.0))] + [('O', tuple(sg * bond / a0 * np.eye(3)[ax])) for ax, sg in sites]
cl = gto.M(atom=atoms, unit='Bohr', verbose=0,
           basis={'Ti': [[2, [(a0 / wd)**2, 1.0]]], 'O': [[1, [(a0 / wp)**2, 1.0]]]})
where = {(l[0], l[3]): i for i, l in enumerate(cl.ao_labels(fmt=False))}
Sc, ec = cl.intor('int1e_ovlp'), cl.intor('int2e', aosym='s8')
print(f'model: bond = {bond * 1e12:.0f} pm, Gaussian exp(-r^2/w^2), w_d = {wd * 1e12:.0f} pm, w_p = {wp * 1e12:.0f} pm')
for lam in (0.0, 0.3):
    Cm = np.zeros((cl.nao, 3))
    for j, name in enumerate(('xy', 'yz', 'xz')):
        dvec, lig = np.zeros(cl.nao), np.zeros(cl.nao)
        dvec[where[0, name]] = 1
        for n, (ax, sg) in enumerate(sites):
            if 'xyz'[ax] in name:
                lig[where[n + 1, name.replace('xyz'[ax], '')]] = sg
        overlap = dvec @ Sc @ lig
        vec = dvec - lam * np.sign(overlap) * lig
        Cm[:, j] = vec / np.sqrt(vec @ Sc @ vec)
    assert np.abs(Cm.T @ Sc @ Cm - np.eye(3)).max() < 1e-12
    Vm = tensor(ec, Cm)
    Um, Upm, Jm, _ = cubic_parameters(Vm)
    D = Um - Upm - 2 * Jm
    if lam == 0:
        assert abs(D) < 1e-11 and mixing_change(Vm) < 1e-11
    else:
        assert abs(D) / Um > 1e-4 and mixing_change(Vm) / Um > 1e-5
    print(f"lambda = {lam:.1f}: U = {Um * aJ:.5f} aJ, U' = {Upm * aJ:.5f} aJ, J = {Jm * aJ:.5f} aJ")
    print(f'lambda = {lam:.1f}: D = {D * aJ:.5f} aJ = {D * eV:.4f} eV, D/J = {D / Jm:.4f}')
print(f'd-p overlap per ligand = {abs(overlap) / 4:.4f} (dimensionless)')
print(f'lambda = 0.3: 1E = {(Um - Jm) * aJ:.5f} aJ, 1T2 = {(Upm + Jm) * aJ:.5f} aJ')
print('ALL CHECKS PASSED')
```

Running it gives:

```
h0, h2 of x^2y^2: 1/15 , x**2/21 + y**2/21 - 2*z**2/21
h0, h2 of xyz^2 : 0 , x*y/7
U  <pp'>, <h0h0'>, <h2h2'>, <h4h4'> = 1/105 1/225 4/2205 4/1225
U  a_0, a_2, a_4 = 1 4/49 4/49
U' <pp'>, <h0h0'>, <h2h2'>, <h4h4'> = 1/315 1/225 -2/2205 -4/11025
U' a_0, a_2, a_4 = 1 -2/49 -4/441
J  <pp'>, <h0h0'>, <h2h2'>, <h4h4'> = 1/315 0 1/735 4/2205
J  a_0, a_2, a_4 = 0 3/49 20/441
e^2/(4 pi eps0 a0) = 4.359745 aJ
Zn2+ RHF/def2-TZVP total energy = -7746.904 aJ
3d <r> = 45.52 pm
F0 = 4.71616 aJ
F2 = 2.16869 aJ
F4 = 1.34667 aJ
F4/F2 = 0.6210 (dimensionless)
4F2/49 = 0.17704 aJ, 4F4/49 = 0.10993 aJ
3F2/49 = 0.13278 aJ, 20F4/441 = 0.06107 aJ
2F2/49 = 0.08852 aJ, 4F4/441 = 0.01221 aJ
U  formula = 5.00313 aJ, integrals = 5.00313 aJ = 31.227 eV
U' formula = 4.61542 aJ, integrals = 4.61542 aJ = 28.807 eV
J  formula = 0.19385 aJ, integrals = 0.19385 aJ = 1.210 eV
U - 2J = 4.61542 aJ, |D| = 1.2e-16 aJ
levels 3T1 = 4.42157 aJ, 1T2 and 1E = 4.80928 aJ, 1A1 = 5.39083 aJ
Racah A = 4.56653 aJ, B = 0.02899 aJ, C = 0.10688 aJ
shell averages U_av = 4.71616 aJ, J_av = 0.25110 aJ
J/J_av = 0.7720 (dimensionless), U - U_av = 0.28697 aJ
dropped coupling of 3T1(t2g^2) to states with eg = 0.17394 aJ
erfc kernel range L = 200 pm
erfc F0 = 3.46833 aJ, F2 = 2.16744 aJ, F4 = 1.34667 aJ
erfc U = 3.75520 aJ, U' = 3.36765 aJ, J = 0.19377 aJ
erfc |D| = 0.0e+00 aJ
model: bond = 200 pm, Gaussian exp(-r^2/w^2), w_d = 60 pm, w_p = 80 pm
lambda = 0.0: U = 2.95707 aJ, U' = 2.65233 aJ, J = 0.15237 aJ
lambda = 0.0: D = 0.00000 aJ = 0.0000 eV, D/J = 0.0000
lambda = 0.3: U = 2.13566 aJ, U' = 1.93877 aJ, J = 0.08858 aJ
lambda = 0.3: D = 0.01972 aJ = 0.1231 eV, D/J = 0.2226
d-p overlap per ligand = 0.0397 (dimensionless)
lambda = 0.3: 1E = 2.04707 aJ, 1T2 = 2.02735 aJ
ALL CHECKS PASSED
```
